\section*{Out-of-plane damping-like torque in the antisymmetric spin-torque resonance signal}

\section*{Setting}

A thin ferromagnetic film lies in the $xy$ plane on a nonmagnetic conductor. A microwave current $I\cos\omega t$, with peak value $I$, flows along $x$. A static field $B$ lies in the plane at angle $\phi$ from the current and saturates the unit magnetization vector $\mathbf m$ along itself. In-plane anisotropy is neglected until part (f). The resistance is that of anisotropic magnetoresistance, $R=R_0+\Delta R\,m_x^2$, and a dc voltmeter records the time average $V=\langle I\cos\omega t\;R(t)\rangle$.

The magnetization obeys the Landau--Lifshitz--Gilbert equation with current-induced torques,
\begin{align}
\dot{\mathbf m}={}&-\gamma\,\mathbf m\times\mathbf B_{\rm eff}+\alpha\,\mathbf m\times\dot{\mathbf m}
+\gamma\cos\omega t\,\big[\,b_y\,\mathbf m\times(\hat y\times\mathbf m)\nonumber\\
&+b_z\,\mathbf m\times(\hat z\times\mathbf m)-b_F\,\mathbf m\times\hat y-b_P\,\mathbf m\times\hat z\,\big],
\label{llg}
\end{align}
where $\gamma>0$, $\alpha$ is the damping and $\mathbf B_{\rm eff}=\mathbf B-B_m m_z\hat z$. Here $B_m$ is $\mu_0$ times the effective magnetization, and $B+B_m>0$ keeps the in-plane state stable. The signed amplitudes $b$ are in tesla. The damping-like torques $b_y$ and $b_z$ belong to spin polarizations along $y$ and $z$. The terms $b_F$ and $b_P$ act as oscillating fields along $y$ and $z$; $b_F$ includes the Oersted field. All torques are at first in phase with the current.

\section*{(a) When is the $b_z$ torque allowed, and how does it depend on $\phi$?}

\textbf{Solution.} Let the polarization be set by the structure and be linear in the electric field, $p_z=\chi E_x$. Spin polarization is an axial vector: a mirror preserves its component normal to the mirror plane and reverses the components parallel to that plane.

\begin{itemize}
\item A mirror with normal $y$ leaves $E_x$ unchanged and reverses $p_z$. If it is a symmetry of the structure, $\chi=-\chi=0$.
\item A twofold axis along $z$ reverses $E_x$ and preserves $p_z$. Again $\chi=0$.
\item A mirror with normal $x$ reverses both, so $\chi$ may be nonzero.
\end{itemize}

A surface with a single mirror plane therefore permits the torque when the current runs normal to that plane, and forbids it when the current runs within the plane.

For the angular dependence, expand the double product:
\begin{equation}
\mathbf m\times(\hat z\times\mathbf m)=\hat z\,(\mathbf m\cdot\mathbf m)-\mathbf m\,(\mathbf m\cdot\hat z)=\hat z-m_z\mathbf m .
\end{equation}
For in-plane $\mathbf m$ this is $\hat z$, whatever $\phi$ is. The torque is independent of angle; the voltage it produces need not be.

\section*{(b) Linearize the motion about equilibrium}

\textbf{Solution.} Take the right-handed axes $\mathbf e_1=(\cos\phi,\sin\phi,0)$, $\mathbf e_2=(-\sin\phi,\cos\phi,0)$, $\mathbf e_3=\hat z$, and write $\mathbf m=\mathbf e_1+u\,\mathbf e_2+w\,\mathbf e_3$ with small $u,w$. Then $u$ is the in-plane rotation towards larger $\phi$. To first order $\mathbf B_{\rm eff}=B\mathbf e_1-B_mw\,\mathbf e_3$, and
\begin{align}
\mathbf m\times\mathbf B_{\rm eff}&=-B_mw\,(\mathbf e_1\times\mathbf e_3)+uB\,(\mathbf e_2\times\mathbf e_1)+wB\,(\mathbf e_3\times\mathbf e_1)\nonumber\\
&=(B+B_m)w\,\mathbf e_2-Bu\,\mathbf e_3,\\
\mathbf m\times\dot{\mathbf m}&=\mathbf e_1\times(\dot u\,\mathbf e_2+\dot w\,\mathbf e_3)=\dot u\,\mathbf e_3-\dot w\,\mathbf e_2 .
\end{align}
The torques are already of first order, so they are evaluated at $\mathbf m=\mathbf e_1$:
\begin{align}
\mathbf e_1\times(\hat y\times\mathbf e_1)&=\hat y-\sin\phi\,\mathbf e_1=\cos\phi\,\mathbf e_2, &
\mathbf e_1\times(\hat z\times\mathbf e_1)&=\mathbf e_3,\nonumber\\
-\mathbf e_1\times\hat y&=-\cos\phi\,\mathbf e_3, & -\mathbf e_1\times\hat z&=\mathbf e_2 .
\end{align}
Collecting components gives
\begin{align}
\dot u&=-\gamma(B+B_m)w-\alpha\dot w+\gamma h_2\cos\omega t, & h_2&=b_y\cos\phi+b_P,\label{u}\\
\dot w&=\gamma Bu+\alpha\dot u+\gamma h_3\cos\omega t, & h_3&=b_z-b_F\cos\phi .\label{w}
\end{align}
The out-of-plane damping-like torque thus enters in the same place as the field-like torque of $b_F$, but without the factor $\cos\phi$.

\section*{(c) Find the in-plane response near resonance}

\textbf{Solution.} Set $u=\mathrm{Re}(Ue^{i\omega t})$, $w=\mathrm{Re}(We^{i\omega t})$, $\Omega=\omega/\gamma$ and $\beta=B+i\alpha\Omega$. Division of \eqref{u} and \eqref{w} by $\gamma$ gives
\begin{align}
i\Omega U+(\beta+B_m)W&=h_2,\\
-\beta U+i\Omega W&=h_3 .
\end{align}
Multiply the first equation by $i\Omega$, the second by $\beta+B_m$, and subtract. The terms in $W$ cancel:
\begin{equation}
U=\frac{i\Omega h_2-(\beta+B_m)h_3}{\beta(\beta+B_m)-\Omega^2}.
\end{equation}
Define $B_0>0$ by the Kittel condition $B_0(B_0+B_m)=\Omega^2$. The denominator then factorizes as $(\beta-B_0)(\beta+B_0+B_m)$. With $s=2B_0+B_m$, partial fractions give
\begin{equation}
U=\frac1s\left[\frac{i\Omega h_2-(B_0+B_m)h_3}{\beta-B_0}-\frac{i\Omega h_2+B_0h_3}{\beta+B_0+B_m}\right].
\label{poles}
\end{equation}
Each numerator is the original numerator evaluated at the corresponding pole.

The first term is the resonance. The second varies on the field scale $s$, much larger than the linewidth, and is a nearly constant background. For the $h_3$ drive its size relative to the peak of the resonant line is about $2\alpha\Omega B_0/[s(B_0+B_m)]$. I drop it here.

Let $\Gamma=\alpha\Omega$ and $x=(B-B_0)/\Gamma$. Then
\begin{equation}
\frac1{\beta-B_0}=\frac1{\Gamma(x+i)}=\frac{x-i}{\Gamma(1+x^2)} .
\end{equation}
Since $i(x-i)=1+ix$, the real part of the resonant term is
\begin{equation}
\mathrm{Re}\,U=\frac1{\alpha s}\left[h_2\,\frac1{1+x^2}-r\,h_3\,\frac{x}{1+x^2}\right],
\qquad r=\frac{B_0+B_m}{\Omega}=\sqrt{1+\frac{B_m}{B_0}} .
\label{ReU}
\end{equation}
The last equality uses $\Omega=\sqrt{B_0(B_0+B_m)}$. In-plane torques drive the symmetric line and out-of-plane torques the antisymmetric one. The factor $r$ compares the response to an out-of-plane torque with the response to an in-plane torque of equal size. It is also the ratio of the in-plane to the out-of-plane precession amplitude at resonance: for $B_m>0$ the precession is flattened into the film plane. This ratio tends to 1 for $B_m\to0$ and falls below 1 if perpendicular anisotropy makes $B_m$ negative.

\section*{(d) Derive the antisymmetric voltage amplitude}

\textbf{Solution.} To first order $m_x=\cos\phi-u\sin\phi$, so $m_x^2=\cos^2\phi-u\sin2\phi$. The average is
\begin{equation}
V=-I\Delta R\sin2\phi\,\big\langle\cos\omega t\;\mathrm{Re}(Ue^{i\omega t})\big\rangle
=-\frac{I\Delta R}{2}\sin2\phi\;\mathrm{Re}\,U .
\label{V}
\end{equation}
The constant part of $R$ averages to zero against $\cos\omega t$. Second-order changes of $R$ contain the frequencies $0$ and $2\omega$ and also average to zero against it, so at fixed readout current $I$ the first correction to $V$ is of third order in the torque amplitudes.

Insert \eqref{ReU} and write $V=S/(1+x^2)+A\,x/(1+x^2)$. The two minus signs in the antisymmetric part cancel:
\begin{align}
A(\phi)&=K\left[b_z\sin2\phi-b_F\sin2\phi\cos\phi\right], & K&=\frac{I\Delta R}{2}\,\frac{\sqrt{1+B_m/B_0}}{\alpha(2B_0+B_m)},\label{A}\\
S(\phi)&=-\frac{I\Delta R}{2}\,\frac{b_y\cos\phi+b_P}{\alpha(2B_0+B_m)}\,\sin2\phi .\label{S}
\end{align}
The factor $\sin2\phi$ comes from the readout, because the resistance is stationary at $\phi=0$ and $90^\circ$. The second factor comes from the torque: $\cos\phi$ for $b_F$ and a constant for $b_z$. If $b_F=0$, the signal has four lobes of equal height. If $b_z=0$, it reverses when the field does. If both are present and $|b_z|<|b_F|$, there are two further zeros, where $\cos\phi=b_z/b_F$.

\section*{(e) Separate the two terms without calibrating the current}

\textbf{Solution.} Reversing the field takes $\phi$ to $\phi+180^\circ$. Then $\sin2\phi$ is unchanged and $\cos\phi$ changes sign, so
\begin{align}
\tfrac12\left[A(\phi)+A(\phi+180^\circ)\right]&=Kb_z\sin2\phi,\label{sum}\\
\tfrac12\left[A(\phi)-A(\phi+180^\circ)\right]&=-Kb_F\sin2\phi\cos\phi .
\end{align}
Let $A_z=Kb_z$ and $A_F=-Kb_F$ be the coefficients of $\sin2\phi$ and $\sin2\phi\cos\phi$. Their ratio, $A_z/A_F=-b_z/b_F$, contains neither $I$, $\Delta R$ nor $\alpha$. To obtain an absolute value of $b_z$ from this ratio, one needs $b_F$; to obtain it from $A_z$ alone, one needs $K$. If the Oersted field dominates $b_F$, it can be computed from the current in the conductor, which must then be known; without that current, the ratio gives $b_z$ only in units of the Oersted field.

\section*{(f) Can a $\sin2\phi$ term in $A$ arise without $b_z$?}

\textbf{Solution.} It can, if the torques are out of phase with the current. Let them lead it by $\psi$, so that $U$ is multiplied by $e^{i\psi}$. For $b_P$ alone,
\begin{equation}
\mathrm{Re}\,U=\frac{b_P}{\alpha s}\,\frac{\mathrm{Re}\left[(1+ix)e^{i\psi}\right]}{1+x^2}
=\frac{b_P}{\alpha s}\,\frac{\cos\psi-x\sin\psi}{1+x^2}.
\end{equation}
Comparison of the antisymmetric part with $-r\,b_z\,x/(1+x^2)$ in \eqref{ReU} shows that $b_P$ imitates
\begin{equation}
b_z^{\rm app}=\frac{b_P\sin\psi}{\sqrt{1+B_m/B_0}} .
\label{fake}
\end{equation}
An oscillating out-of-plane field, such as an Oersted field from an unevenly distributed current, is one possible source of $b_P$. The phase error applied to $b_y$ gives $\sin2\phi\cos\phi$ instead, and therefore does not imitate $b_z$.

A uniaxial in-plane anisotropy does not produce the term from $b_y$ and $b_F$ either. When the field is reversed, the equilibrium direction reverses too. The stiffnesses are unchanged, since the anisotropy energy has period $180^\circ$, and so is the factor $\sin2\phi_m$, where $\phi_m$ is the actual magnetization angle. The drives $b_y\cos\phi_m$ and $b_F\cos\phi_m$ change sign. The whole voltage is then odd under reversal, even with a phase error, and has no $\sin2\phi$ component. The anisotropy does alter the sizes of the coefficients, and it distorts the dependence on the field angle $\phi$.

\section*{(g) Evaluate the signal for Permalloy on WTe$_2$}

Use rough typical values: frequency 9.0 GHz, $g=2.10$, $\alpha=0.010$, $B_m=800$ mT, saturation magnetization $M_s=700$ kA/m, film thickness $t_F=6$ nm, bar length $10\ \mu$m and width $d=5\ \mu$m, $I=2.0$ mA, $R_0=120\ \Omega$, $\Delta R=0.60\ \Omega$. A fraction $f=0.20$ of the current flows in the WTe$_2$ below the film. The torque conductivities are $\sigma_y=8000$ and $\sigma_z=4000$ in units of $(\hbar/2e)$ S/m, and $b_P=0$.

\textbf{Solution.} The surface of WTe$_2$ has a single mirror plane. By part (a) the current must have a component normal to it; here it is taken fully normal. The same symmetry also allows a field-like term $b_P$, since it too is the $z$ component of an axial vector linear in $E_x$; setting $b_P=0$ is an assumption of this example.

\emph{Torque fields.} The field amplitude in the bar is $E=IR_0/(10\ \mu\mathrm m)=24$ kV/m. Angular momentum $(\hbar/2e)\sigma E$ arrives per unit area and time, and the film holds $M_st_F/\gamma$ per unit area. Their ratio is $\gamma b$, hence
\begin{equation}
b_z=\frac{\hbar}{2e}\,\frac{\sigma_zE}{M_st_F}=0.00752\ \mathrm{mT},\qquad b_y=0.01504\ \mathrm{mT}.
\end{equation}
A wide current sheet below the film produces a field along $-y$ in it:
\begin{equation}
b_F=-\frac{\mu_0fI}{2d}=-0.0503\ \mathrm{mT}.
\end{equation}

\emph{Resonance.} With $\Omega=306.2$ mT, the Kittel condition gives $B_0=103.75$ mT, and $\Gamma=\alpha\Omega=3.06$ mT. Further, $r=2.951$ and $\alpha s=10.08$ mT. With $I\Delta R/2=600\ \mu$V,
\begin{equation}
K=600\ \mu\mathrm V\times\frac{2.951}{10.08\ \mathrm{mT}}=176\ \mu\mathrm{V/mT}.
\end{equation}

\emph{Signal.} The coefficients are $A_z=1.32\ \mu$V and $A_F=8.83\ \mu$V, with ratio $0.150$. At $45^\circ$ and $225^\circ$,
\begin{align}
A(45^\circ)&=1.32+8.83\times0.707=7.57\ \mu\mathrm V,\\
A(225^\circ)&=1.32-8.83\times0.707=-4.92\ \mu\mathrm V .
\end{align}
Half their sum returns $1.32\ \mu$V, as \eqref{sum} requires. A torque field of only 15\,\% of the Oersted field thus makes the two lobes differ in height by about a third of the larger one. The symmetric coefficient of $\sin2\phi\cos\phi$ is $-0.90\ \mu$V.

\emph{Finite drive.} Equation \eqref{llg} was also integrated in time without linearization, by a fourth-order Runge--Kutta method over 160 periods. The voltage was averaged over the last period and fitted with the two line shapes. At one tenth of the drive, after rescaling, the coefficients are $1.322$ and $8.835\ \mu$V. At full drive, where the in-plane precession amplitude at $45^\circ$ reaches $0.73^\circ$, they change by about 0.01\,\% or less. This holds for the uniform mode; coupling to spin waves lies outside the model.

\emph{Comparison with real devices.} The parameters are meant to represent the regime of such bilayers, not one sample. Real films on low-symmetry crystals can have in-plane anisotropy. In the linearized model, an anisotropy field of 10 mT with easy axis along $y$ changes $A_z$ by $-0.2\,\%$ and $A_F$ by $-1.5\,\%$, when both are fitted to twelve angles spaced evenly from $15^\circ$ to $345^\circ$, with line centre and width free at each angle. These small numbers hide larger changes of opposite sign: at single angles of this set the half-sum of part (e) changes by up to about 9\,\% and the half-difference by up to about 17\,\%. With such anisotropy the coefficients should be fitted over the full range of angles, not taken from one pair. Phase errors also matter. Even with $b_P=0$, a lead of $\psi=10^\circ$ changes the ratio $A_z/A_F$ by about $-1.8\,\%$, because $b_y$ then contributes to $A_F$. An out-of-plane field has a larger effect: $b_P=0.00752$ mT, equal to the assumed $b_z$, with $\psi=10^\circ$ imitates $0.00044$ mT by \eqref{fake}, or 6\,\% of $b_z$.

Spin pumping followed by the inverse spin Hall effect adds a voltage of magnitude
\begin{equation}
V_{\rm sp}=R_0d\,(\theta\lambda)\,\frac{e\,g_{\rm mix}}{2\pi}\,\big|\langle\mathbf m\times\dot{\mathbf m}\rangle\cdot\mathbf e_1\,\sin\phi\big| .
\end{equation}
For a rough mixing conductance $g_{\rm mix}=2\times10^{19}\ \mathrm m^{-2}$ and a product of spin Hall angle and effective length $\theta\lambda=0.05$ nm, the fitted symmetric part at $45^\circ$ is $0.03\ \mu$V and the antisymmetric part below $0.001\ \mu$V. This affects $S$ by about 5\,\% at $45^\circ$, and by between about 1 and 9\,\% over the twelve angles, and leaves $A$ nearly untouched. Because the pumped voltage is quadratic in the drive, the product $b_zb_F$ also gives $S$ a $\sin2\phi$ term of about $0.01\ \mu$V, which has the angular form of a $b_P$ signal.

Joule heating, $I^2R_0/2$ conducted straight down through 300 nm of oxide with conductivity 1.4 W/(m\,K), gives a temperature drop of 1.0 K across the oxide; heating of the substrate is left out. At 300 K, equipartition gives the uniform mode an rms in-plane angle $\sqrt{k_BT/(M_s\mathcal V B_0)}=0.025^\circ$, with $\mathcal V$ the film volume. This is small beside the driven amplitude of $0.73^\circ$ at $\phi=45^\circ$, though not near the angle where the two out-of-plane torques cancel.
